Band inversion as a massive Dirac transition in AB-stacked MoTe2/WSe2

**1. Definitions and conventions**

All energies are hole energies, that is, electron energies with the sign reversed; the Bloch functions are unchanged. The lowest hole band is thus the topmost valence band. Holes are independent, and each layer contributes one parabolic band edge in valley K. The Chern number C of the lowest hole band is its Berry flux divided by 2π, with Berry connection A = i⟨u|∂u⟩.

Let a be the moire period, R the rotation by 120°, ω = exp(2πi/3), and

q_j = R^j q_0, |q_j| = q = 4π/(3a), g_j = q_{j+1} − q_j, (1)

with j counted modulo 3 and q_0 along x. The q_j sum to zero, and the g_j are moire reciprocal vectors. The corner κ of the moire Brillouin zone is q_0, and p is momentum measured from κ. MoTe2 waves have momenta κ + p + G from their own band edge, WSe2 waves have p + G, where G is any moire reciprocal vector. The WSe2 band bottom therefore lies at κ. In the basis (MoTe2, WSe2),

h = [[ħ²k²/2m_M + U(r), T(r)], [T*(r), ħ²k'²/2m_W + Δ]], (2)

U(r) = −2V Σ_j cos(g_j·r + φ), V > 0. (3)

Here k and k' are the momenta in the two layers. The displacement field tunes Δ. The origin r = 0 is the site where metal atoms of the two layers face each other (MM). At the three threefold sites of the cell g_j·r equals 0, 2π/3 or −2π/3 for all j, so U equals −6V cos φ or −6V cos(φ ± 2π/3). Of these, MM is the deepest when |φ| < 60°, which is assumed until Section 6.

**2. The phase of the tunnelling**

At the MoTe2 band edge the metal orbital has angular momentum +2 and spin +1/2, so J_M = 5/2. The WSe2 layer is turned by 180°, which puts its opposite valley at the same momentum; there both signs are reversed and J_W = −5/2. Tunnelling thus flips the spin. It needs spin-orbit coupling, and its strength w is a parameter here.

A threefold rotation about MM acts on the envelope of layer ℓ as ψ_ℓ(r) → exp(−2πiJ_ℓ/3) ψ_ℓ(R⁻¹r). Invariance of h requires

exp(−2πiJ_M/3) T(R⁻¹r) exp(2πiJ_W/3) = T(r).

Replacing r by Rr and using J_M − J_W = 5 gives

T(Rr) = exp(−10πi/3) T(r) = ω T(r). (4)

Keep the three shortest Fourier components, T = Σ_j t_j exp(iq_j·r). Since q_j·(Rr) = q_{j−1}·r, Eq. (4) demands t_{j+1} = ω t_j. With the phase of t_0 absorbed into the WSe2 states,

T(r) = w Σ_j ω^j exp(iq_j·r), T(0) = w(1 + ω + ω²) = 0. (5)

The tunnelling vanishes at the site where the MoTe2 holes collect.

**3. The selection rule at the corner**

At p = 0 the three MoTe2 waves |q_j⟩ share the kinetic energy K0 = ħ²q²/2m_M. The potential connects them through ⟨q_{j+1}|U|q_j⟩ = −V exp(iφ) and its conjugate. Its eigenstates are

|n⟩ = (1/√3) Σ_j ω^{nj} |q_j⟩, n = 0, 1, −1. (6)

The coefficient of |q_j⟩ in U|n⟩ receives −V exp(iφ) ω^{n(j−1)}/√3 from one neighbour and −V exp(−iφ) ω^{n(j+1)}/√3 from the other. Their sum is the original coefficient times −2V cos(φ − 2πn/3), so

E_n = K0 − 2V cos(φ − 2πn/3). (7)

With cos A − cos B = −2 sin[(A+B)/2] sin[(A−B)/2], the distances from E_0 are

S = E_1 − E_0 = 2√3 V sin(60° − φ), S' = E_{−1} − E_0 = 2√3 V sin(60° + φ). (8)

Both are positive for |φ| < 60°, so n = 0 is lowest. The WSe2 wave |W⟩ at p = 0 is uniform, and T turns it into w Σ_j ω^j |q_j⟩. Hence

⟨n|T|W⟩ = (w/√3) Σ_j ω^{(1−n)j} = √3 w δ_{n,1}. (9)

The lowest MoTe2 state has no tunnelling to |W⟩. This survives the addition of further plane waves. The point κ is invariant under the rotation up to reciprocal vectors, so every state there carries a rotation eigenvalue. The states that grow out of |0⟩ and |W⟩ have different eigenvalues, and a rotation-symmetric h cannot couple them.

Now let Δ fall. In the sector of |1⟩ and |W⟩ the Hamiltonian is [[E_1, √3w], [√3w, Δ]]. One of its eigenvalues equals E_0 when (E_1 − E_0)(Δ − E_0) = 3w², which gives

Δ_c = E_0 + 3w²/S. (10)

The trace puts the other eigenvalue at E_0 + S + 3w²/S, so it is the lower one that crosses. Its eigenvector |−⟩ = α|1⟩ + β|W⟩ obeys Sα + √3wβ = 0, hence

α = −√3w/√(S² + 3w²), β = S/√(S² + 3w²). (11)

**4. Linear coupling away from the corner**

For small p the MoTe2 kinetic energy gains ħ²q_j·p/m_M at first order; the WSe2 wave gains only a p² term. Let p_± = p_x ± ip_y. Since q_j has the complex form qω^j,

q_j·p = (q/2)(ω^{−j} p_+ + ω^j p_−). (12)

The matrix element between |0⟩ and |1⟩ is then

(ħ²/m_M)(1/3) Σ_j ω^j q_j·p = (ħ²q/2m_M) p_+ = (K0/q) p_+. (13)

The p_− term dropped out because Σ_j ω^{2j} = 0. The diagonal elements contain Σ_j q_j·p = 0 and have no linear part. Projecting on |−⟩ multiplies Eq. (13) by α:

⟨0|h|−⟩ = −ħv p_+, ħv = (K0/q) √3w/√(S² + 3w²). (14)

For √3w ≪ S this is the tunnelling amplitude between two separate layer bands. Motion off the corner mixes a little of |1⟩ into |0⟩, with an amplitude proportional to p, and |1⟩ can tunnel. The tunnelling amplitude therefore vanishes linearly and its phase winds once around κ.

Let m be half the energy of |0⟩ minus that of |−⟩. Near the transition the energy of |−⟩ moves by β² per unit of Δ, so

m = −(β²/2)(Δ − Δ_c). (15)

Up to a common energy and terms of order p²,

h_D = [[m, −ħv p_+], [−ħv p_−, −m]]. (16)

**5. The change of the Chern number**

The minus signs in Eq. (16) disappear if |−⟩ is replaced by its negative. Write p_+ = p exp(iχ), λ = √(m² + ħ²v²p²), cos θ = m/λ and sin θ = ħvp/λ. The eigenvector with energy −λ is

u = (−sin(θ/2) exp(iχ), cos(θ/2)), (17)

as the first row confirms: −cos θ sin(θ/2) + sin θ cos(θ/2) = sin(θ/2). Its connection along χ is A_χ = i · i sin²(θ/2) = −sin²(θ/2).

For m > 0, θ vanishes at p = 0 and u is smooth there. The flux within radius P, over 2π, is −sin²(θ_P/2) = −½(1 − m/λ_P). For m < 0, θ = π at p = 0, and u becomes smooth only after multiplication by exp(−iχ). This adds 1 to A_χ, and the flux becomes cos²(θ_P/2) = ½(1 + m/λ_P). Together,

flux/2π = −½ sgn(m) (1 − |m|/λ_P). (18)

Fix a small P and let m pass through zero. The flux inside the circle jumps from +½ to −½, while outside it the states change continuously if no other gap closes. Therefore

C(Δ < Δ_c) − C(Δ > Δ_c) = −1. (19)

To find C itself, raise Δ far above the lowest MoTe2 band and switch w off. A single layer band in a real potential has a Berry curvature that is odd in momentum, so C = 0, and it stays 0 as long as the gap to the next band stays open. After the inversion C = −1. The other valley is the time-reversed copy. Its curvature is the negative of this one at reversed momentum, so its Chern number becomes +1 and the sum over valleys remains zero. The valley Chern number (C_K − C_K')/2 changes from 0 to −1.

**6. When the result changes**

*Another potential minimum.* For 60° < φ < 180°, Eq. (7) makes n = 1 the lowest state. By Eq. (9) it tunnels to |W⟩ at κ itself, and the crossing is avoided. For −180° < φ < −60° the lowest state is n = −1. It decouples at κ, but its element with |1⟩ contains Σ_j ω^{2j} q_j·p, which selects p_−. The winding is reversed, and C changes by +1. In real space, T has a second zero in each cell, at the site with g_j·r = 2π/3: there exp(iq_j·r) is proportional to ω^j, and Σ_j ω^{2j} = 0. The holes now sit at this site. Expanding T to first order in the distance (x, y) from each zero gives T ∝ x + iy at MM but T ∝ x − iy here, so the phase of T winds the opposite way.

*Tunnelling without the phases.* If T were w Σ_j exp(iq_j·r), the state |0⟩ would couple to |W⟩ with strength √3w. As Δ falls, the levels at κ would then repel, with a smallest gap of 2√3w there, and would exchange their layer character without a Dirac point at κ.

*Broken threefold symmetry.* Let the amplitude for q_0 grow by a fraction η. This adds βηw/√3 to Eq. (14) at first order. The coupling now vanishes where βηw/√3 = |α|(K0/q)p_+, and since β/|α| = S/(√3w),

p_+ = ηSq/(3K0). (20)

The Dirac point moves off the corner. A simple zero with winding cannot be removed by a small perturbation, so the change of C remains.

**7. Worked example**

The parameters are rough values in the regime of MoTe2/WSe2: a = 5.0 nm, m_M = 0.6 and m_W = 0.4 electron masses, V = 5.0 meV, φ = 15°, w = 2.0 meV. They give q = 0.838 nm⁻¹ and K0 = 44.57 meV. Then

E_0 = 44.57 − 10 cos 15° = 34.91 meV,
S = 17.32 sin 45° = 12.25 meV,
Δ_c = 34.91 + 12/12.25 = 35.89 meV,
ħv = (44.57/0.838)(3.46)/√(12.25² + 12) = 14.5 meV nm.

Diagonalizing Eq. (2) with many plane waves gives Δ_c = 34.95 meV and ħv = 13.9 meV nm, a velocity of 2.1×10⁴ m/s. The gap at κ closes to rounding error.

Most of the difference in Δ_c comes from the next MoTe2 waves. The three waves −2q_j have kinetic energy 4K0. Each is reached from two of the q_j, with total amplitude −2V cos φ/√3 from |0⟩. Six waves of length √7 q have energy 7K0 and amplitude of size V/√3. Second-order perturbation theory lowers E_0 by

4V²cos²φ/(3K0) + V²/(3K0) = V²(4cos²φ + 1)/(3K0) = 0.88 meV. (21)

Zone-wide Berry fluxes give C = 0 at 3 meV above Δ_c and C = −1 at 3 meV below it, with +1 in the other valley. Any further gap closings in this interval would have to cancel in C. The second corner stays out of the inversion because the WSe2 band lies 66.8 meV higher there. For tunnelling without the phases, the smallest gap at κ is 6.91 meV, against 2√3w = 6.93 meV, and C = 0 at the same lower Δ. With η = 0.10 the Dirac point moves by 0.0078 nm⁻¹, where Eq. (20) gives 0.0077 nm⁻¹, and C is still −1 after the inversion. The numerical output below includes the shifts with cutoff and mesh.

A Chern number needs only a direct gap; an insulator also needs a positive indirect gap. At 3 meV above Δ_c both are 2.75 meV, close to 3β² = 2.78 meV from Eqs. (11) and (15). At 3 meV below, the direct gap is about 1.7 meV but the indirect gap is −1.11 meV. The bands overlap, and the model is a semimetal whose lowest band has C = −1.

The overlap follows from the curvature of the upper band, which starts at κ from |0⟩ after the inversion. Second-order perturbation theory in p gives

E_up = E_0 + p²[ħ²v²/(2m) − B],
B = (K0/q)²[1/S' + S³/(S² + 3w²)²] − K0/q². (22)

The first term in B is repulsion from |−1⟩. The second is repulsion from the upper state of the |1⟩, |W⟩ sector, which contains |1⟩ with weight β² and lies (S² + 3w²)/S above E_0. The last is the kinetic energy. With S' = 16.7 meV, B is about 300 meV nm². The upper band has its minimum at κ only while the inversion 2m is below ħ²v²/B, about 0.7 meV in this few-wave estimate and 0.6 meV with many plane waves. Beyond that it dips below E_0 around κ.

Meanwhile the lower band at the opposite corner stays close to E_0, because without tunnelling an isotropic mass and the real potential U give the MoTe2 band equal energies at both corners. The indirect gap cannot exceed the small difference that tunnelling makes between them. The largest value found in a coarse scan of Δ is 0.029 meV, at 0.40 meV below Δ_c. This is less than the thermal energy of 0.086 meV at 1 K, so these parameters give no robust valley Hall insulator. This conclusion depends on the isotropic mass. Trigonal warping of the real MoTe2 band, neglected here, makes the two corners unequal. If it raised κ by 2 meV and lowered the opposite corner by 2 meV, an indirect gap of more than 1 meV could open after the inversion; with the opposite sign the overlap would grow.

**8. The displacement field and real bilayers**

Take a rough zero-field offset Δ = 100 meV and a layer distance of 0.7 nm. The field inside the bilayer must supply 100 − 35 = 65 meV, so it is 65/0.7 = 93 mV/nm, or 0.93 MV/cm. With a rough layer permittivity of 7, the external displacement field D/ε₀ is 6.5 MV/cm (0.65 V/nm). In a gate dielectric of permittivity 3 the field is 2.2 MV/cm, below a rough breakdown value of 5 MV/cm. An error of 10 meV in the offset moves D/ε₀ by 1.0 MV/cm, and an error of 1 in the layer permittivity moves it by 0.9 MV/cm. The offset is an assumed input and may well be twice as large. The gate field reaches 5 MV/cm at an offset of about 185 meV and 7 MV/cm at about 245 meV, so the margin against breakdown holds only for the 100 meV assumed here and is no prediction for a real device.

Real bilayers of this kind show a quantized anomalous Hall effect near one hole per moire cell, under a strong displacement field. The present model does not explain that state. Its two valleys are time-reversed copies whose Hall responses cancel, so a quantized Hall effect without a magnetic field requires time-reversal symmetry to break spontaneously, which needs interactions. Of the approximations estimated in this section, that of independent holes is the most severe. With a rough permittivity of 10, the Coulomb energy at one moire period is about 29 meV, comparable with the 35 meV by which the MoTe2 band rises from zone centre to κ. A relative shift of the layers by that whole energy would change D/ε₀ by about 2.9 MV/cm.

Two other neglected terms are smaller. For a monolayer gap E_g of roughly 1100 meV, the two-band dispersion √(E_g²/4 + E_g K) − E_g/2 ≈ K − K²/E_g lowers K0 by about 1.7 meV (the K² term alone gives 1.8 meV). A WSe2 moire potential of the form of Eq. (3), with an amplitude of 2 meV in place of V, raises Δ_c by 0.08 to 0.16 meV, depending on its phase. Because it keeps the threefold symmetry, it leaves the selection rule at κ intact.

Computed results

```
Input moire period: 5.0 nm
Input masses MoTe2, WSe2: 0.6, 0.4 m_e
Input V: 5.0 meV, phase: 15 deg
Input tunnelling w: 2.0 meV
Input zero-field offset: 100 meV
Input layer distance: 0.7 nm
Input permittivities layer, gate: 7.0, 3.0
Corner wavevector q: 0.8378 1/nm
MoTe2 kinetic energy K0 at corner: 44.57 meV
WSe2 rise from kappa to other corner: 66.8 meV
E0, three waves: 34.91 meV
Splitting S = E1-E0, three waves: 12.25 meV
Second-order outer-wave shift of E0: -0.88 meV
Tunnelling rotation phase: 120.0 deg
Critical Delta, four-wave formula: 35.89 meV
Critical Delta, full model: 34.951 meV
Gap left at kappa at critical Delta: 3.1e-13 meV
hbar v, four-wave formula: 14.48 meV nm
hbar v, full model: 13.86 meV nm
Dirac velocity, full model: 2.106e+04 m/s
Cutoff shift of critical Delta: -1.1e-07 meV
Cutoff shift of hbar v: -7.6e-08 meV nm
Local flux/2pi before, after: 0.310, -0.315
Same, Dirac formula: 0.313, -0.313
Step of Delta either side: 3.0 meV
Chern number before inversion: -0.0000
Chern number after inversion: -1.0000
Mesh shift 24 to 36 of Chern number: -1.9e-09
Chern number after, other valley: 1.0000
Control without phases, gap at kappa: 6.91 meV
Control, 2 sqrt(3) w: 6.93 meV
Control, Chern number after: -0.0000
Tunnelling asymmetry: 10 percent
Dirac point moved by: 0.00775 1/nm
Same, first-order formula: 0.00767 1/nm
Chern number after, asymmetric: -1.0000
Direct gap before, after: 2.75, 1.73 meV
Indirect gap before: 2.75 meV
Indirect gap after: -1.11 meV
Largest indirect gap in scan after: 0.029 meV
  found at Delta below critical by: 0.40 meV
Critical field in the bilayer: 0.929 MV/cm
Critical external field D/eps0: 6.50 MV/cm
Field in gate dielectric: 2.17 MV/cm
Rough gate breakdown field: 5 MV/cm
MoTe2 band rise gamma to kappa: 35.3 meV
Coulomb energy at one period, eps 10: 28.8 meV
Thermal energy at 1 K: 0.086 meV
Rough monolayer gap: 1100 meV
Non-parabolic shift K0^2/gap: 1.81 meV
Trial WSe2 moire potential: 2.0 meV
  its shift of critical Delta: 0.103 meV
```
